**Conductivity step at a subband opening in a rough metal film**

The program tests the result that opening subband $N\ge2$ lowers the in-plane conductivity of a hard-wall film by the fraction $6N/((N+1)(2N+1))$, when white-noise surface roughness is the only scattering. Here $d$ is the thickness, $k_F$ the Fermi wavenumber, $W$ the area integral of the roughness correlator and $\xi$ its correlation length. It asserts that the wall coupling reproduces level splittings of a film with a wavy wall, and that the scattering rate agrees with an explicit sum over box states. It also asserts that the conductivity formula and the drop for $N=2$ to 12 agree with a numerical solution of the coupled-subband Boltzmann equation, and that the drop at $N=10$ is the same at fixed electron density. For a copper-like film the tenth opening lies at 2.318 nm and the ideal drop is 25.97%. The output shows that the drop depends on $\xi$ without a steady trend and is 1.5% at $\xi=1$ nm. Adding a 300 K phonon scattering rate that is held constant across the opening reduces the white-noise drop to about 8%. The program leaves out the step in the phonon rate itself: for isotropic, quasi-elastic phonon scattering this rate rises at the tenth opening from 0.95 to 1.05 of its bulk value, and the total drop is then about 14%.

## Numerical verification

```python
# Result under test: in a hard-wall metal film with white-noise surface
# roughness as the only scattering, the opening of subband N (N >= 2) lowers
# the in-plane conductivity by the fraction 6N/((N+1)(2N+1)).
# Symbols: d thickness (nm), kf Fermi wavenumber (1/nm), H = hbar^2/m (eV nm^2),
# W = integral of the roughness correlator <h(r)h(0)> over the plane (nm^4),
# xi = correlation length (nm) of <h(r)h(0)> = rms^2 exp(-r^2/xi^2).
# Level widths hbar/tau are in eV, conductivities in S/nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import j0

pi = np.pi
H = sc.hbar**2 / sc.m_e / sc.e * 1e18
E2_OVER_HBAR = sc.e**2 / sc.hbar


def drop_formula(N):
    return 6 * N / ((N + 1) * (2 * N + 1))


def sigma_closed(kf, d, W):
    """Derived white-noise conductivity; kf may be an array."""
    kf = np.asarray(kf, dtype=float)
    N = np.floor(kf * d / pi).astype(int)
    j = np.arange(1, N.max() + 1)
    inv_sq = np.concatenate(([0.0], np.cumsum(1.0 / j**2)))
    sq = np.concatenate(([0.0], np.cumsum(1.0 * j**2)))
    current = kf**2 * inv_sq[N] - N * (pi / d)**2
    return E2_OVER_HBAR * d**5 * current / (2 * pi**5 * W * sq[N])


def boltzmann(kf, d, W, xi, bulk_width=0.0):
    """Coupled-subband Boltzmann solution; returns each subband's share."""
    n = np.arange(1, int(np.floor(kf * d / pi)) + 1)
    k = np.sqrt(kf**2 - (n * pi / d)**2)
    phi = 2 * pi * np.arange(720) / 720
    ka, kb = k[:, None, None], k[None, :, None]
    q2 = ka**2 + kb**2 - 2 * ka * kb * np.cos(phi)
    spectrum = W * np.exp(-q2 * xi**2 / 4)
    coupling = H * pi**2 * np.outer(n, n) / d**3
    states = 1 / (2 * pi * H)
    pre = 2 * pi * states * coupling**2
    out_rate = pre * spectrum.mean(axis=2)
    in_rate = pre * (spectrum * np.cos(phi)).mean(axis=2)
    matrix = np.diag(out_rate.sum(axis=1) + bulk_width) - in_rate
    response = np.linalg.solve(matrix, k)
    return E2_OVER_HBAR * H * k * response / (2 * pi * d)


def drop_boltzmann(N, kf, W, xi, bulk_width=0.0):
    d0 = N * pi / kf
    below = boltzmann(kf, d0 * (1 - 1e-8), W, xi, bulk_width).sum()
    above = boltzmann(kf, d0 * (1 + 1e-8), W, xi, bulk_width).sum()
    return 1 - above / below


# ---- inputs of the example (copper-like metal, illustrative roughness)
EF, BARRIER, MFP, LATTICE, T = 7.0, 4.6, 40.0, 0.36, 300.0
RMS, XI, N = 0.03, 0.15, 10
kf = np.sqrt(2 * EF / H)
W = pi * RMS**2 * XI**2
dN = N * pi / kf


# ---- test: wall coupling from exact levels of a film with a wavy wall
def wavy_splitting(n_hi, n_lo, h):
    """Splitting of two degenerate levels, unit thickness, hbar^2/2m = 1."""
    q = pi * np.sqrt(n_hi**2 - n_lo**2)
    x = 2 * pi / q * np.arange(48) / 48
    u, wu = np.polynomial.legendre.leggauss(40)
    u, wu = (u + 1) / 2, wu / 2
    X, U = [g.ravel() for g in np.meshgrid(x, u, indexing="ij")]
    D, slope = 1 + h * np.cos(q * X), -h * q * np.sin(q * X)
    weight = np.tile(wu, len(x)) / len(x) * D
    val, dz, dx = [], [], []
    for n in range(1, 11):
        s, c = np.sin(n * pi * U), n * pi * np.cos(n * pi * U)
        for j in range(6):
            g, dg = np.cos(j * q * X), -j * q * np.sin(j * q * X)
            val.append(s * g)
            dz.append(c * g / D)
            dx.append(s * dg - slope / D * U * c * g)
    val, dz, dx = np.array(val), np.array(dz), np.array(dx)
    kinetic = (dz * weight) @ dz.T + (dx * weight) @ dx.T
    levels = eigh(kinetic, (val * weight) @ val.T, eigvals_only=True)
    near = np.argsort(abs(levels - (n_hi * pi)**2))[:2]
    return abs(levels[near[0]] - levels[near[1]])


wavy_error = 0.0
for hi, lo in ((2, 1), (3, 1), (3, 2)):
    h = 0.002
    predicted = 2 * (2 * pi**2 * hi * lo * h) / np.sqrt(2)
    wavy_error = max(wavy_error, abs(wavy_splitting(hi, lo, h) / predicted - 1))
assert wavy_error < 3e-3   # remainder is of higher order in h

# ---- test: roughness spectrum from its correlator
for q in (0.0, 5.0, 13.0):
    direct = quad(lambda r: 2 * pi * r * RMS**2 * np.exp(-(r / XI)**2)
                  * j0(q * r), 0, 10 * XI, epsabs=1e-14)[0]
    assert abs(direct - W * np.exp(-(q * XI)**2 / 4)) < 1e-6 * W

# ---- test: level width from an explicit sum over states of a square box
box, eta, d_test = 60.0, 0.2, 3.5 * pi / kf
grid = 2 * pi / box * np.arange(-160, 161)
kin = H / 2 * (grid[:, None]**2 + grid[None, :]**2)
width_sum = 0.0
for n2 in range(1, 6):
    gap = kin + H / 2 * (n2 * pi / d_test)**2 - EF
    delta = np.exp(-gap**2 / (2 * eta**2)) / (eta * np.sqrt(2 * pi))
    element = H * pi**2 * 2 * n2 / d_test**3
    width_sum += 2 * pi * element**2 * W / box**2 * delta.sum()
width_law = H * pi**4 * W / d_test**6 * 2**2 * (1 + 4 + 9)
box_error = abs(width_sum / width_law - 1)
assert box_error < 1e-3

# ---- test: closed conductivity and drop against the Boltzmann solution
sigma_error, drop_error = 0.0, 0.0
for m in range(2, 13):
    d_mid = (m + 0.4) * pi / kf
    ratio = boltzmann(kf, d_mid, W, 1e-4).sum() / sigma_closed(kf, d_mid, W)
    sigma_error = max(sigma_error, abs(ratio - 1))
    drop_error = max(drop_error,
                     abs(drop_boltzmann(m, kf, W, 1e-4) - drop_formula(m)))
assert sigma_error < 1e-5 and drop_error < 1e-5
shares = boltzmann(kf, dN * (1 + 1e-8), W, 1e-4)
new_share = shares[-1] / shares.sum()
assert len(shares) == N and new_share < 1e-6


# ---- test: same drop when electron density, not Fermi energy, is fixed
def density(k, d):
    j = np.arange(1, int(np.floor(k * d / pi)) + 1)
    return np.sum(k**2 - (j * pi / d)**2) / (2 * pi * d)


n_fixed = density(kf, dN)
side = []
for s in (-1, 1):
    d = dN * (1 + s * 1e-6)
    k = brentq(lambda y: density(y, d) - n_fixed, 0.99 * kf, 1.01 * kf,
               xtol=1e-13)
    side.append((int(np.floor(k * d / pi)), float(sigma_closed(k, d, W))))
assert side[0][0] == N - 1 and side[1][0] == N
drop_density = 1 - side[1][1] / side[0][1]
assert abs(drop_density - drop_formula(N)) < 1e-4


# ---- finite wall barrier
def well_k(n, d, k0):
    return brentq(lambda k: k * d + 2 * np.arcsin(k / k0) - n * pi,
                  0, k0 * (1 - 1e-14), xtol=1e-14)


def wall_weight(k, d, k0):
    """Barrier height times squared wave function at one wall."""
    return H * k**2 / (d + 2 / np.sqrt(k0**2 - k**2))


def drop_finite(barrier):
    k0 = np.sqrt(2 * (EF + barrier) / H)
    d = (N * pi - 2 * np.arcsin(kf / k0)) / kf
    w = [wall_weight(well_k(n, d, k0), d, k0) for n in range(1, N + 1)]
    return w[-1] / sum(w), d


k0 = np.sqrt(2 * (EF + BARRIER) / H)
for n in (1, 5, 9):
    e = [H / 2 * well_k(n, dN + s * 1e-4, k0)**2 for s in (-1, 1)]
    force = -(e[1] - e[0]) / 2e-4
    assert abs(force / wall_weight(well_k(n, dN, k0), dN, k0) - 1) < 1e-5
assert abs(drop_finite(1e8)[0] - drop_formula(N)) < 1e-3
drop_barrier, d_barrier = drop_finite(BARRIER)

# ---- thermal smearing of the step, roughness scattering only
kT = sc.k * T / sc.e
t = np.linspace(-14, 14, 4001)
fermi_weight = 1 / (4 * np.cosh(t / 2)**2)
fermi_weight /= fermi_weight.sum()
k_thermal = np.sqrt(2 * (EF + kT * t) / H)


def sigma_thermal(d):
    return np.sum(fermi_weight * sigma_closed(k_thermal, d, W))


peak = max(sigma_thermal(d) for d in np.linspace(0.95, 1.0, 201) * dN)
valley = min(sigma_thermal(d) for d in np.linspace(1.0, 1.05, 201) * dN)
drop_thermal = 1 - valley / peak

# ---- example numbers and neglected effects
below = float(sigma_closed(kf, dN * (1 - 1e-9), W))
above = float(sigma_closed(kf, dN * (1 + 1e-9), W))
before_next = float(sigma_closed(kf, (N + 1) * pi / kf * (1 - 1e-9), W))
unit_width = H * pi**4 * W / dN**6
S_below, S_above = sum(i**2 for i in range(N)), sum(i**2 for i in range(N + 1))
width_1, width_N = unit_width * S_above, unit_width * S_above * N**2
spacing = EF * (1 - ((N - 1) / N)**2)
bulk = H * kf / MFP
drop_phonon = drop_boltzmann(N, kf, W, 1e-4, bulk)
drop_both = drop_boltzmann(N, kf, W, XI, bulk)
assert drop_phonon < drop_formula(N)
rho_ph = [0.1 / boltzmann(kf, dN * (1 + s * 1e-8), W, 1e-4, bulk).sum()
          for s in (-1, 1)]
layer = LATTICE / np.sqrt(3)

print("TESTS")
print(f"wavy-wall splitting, largest relative error: {wavy_error:.1e}")
print(f"box-sum level width, relative error: {box_error:.1e}")
print(f"conductivity formula, largest relative error: {sigma_error:.1e}")
print(f"drop formula N=2..12, largest error: {drop_error:.1e}")
print(f"current share of new subband at opening: {new_share:.1e}")
print(f"drop at fixed electron density, N=10: {drop_density:.4f}")
print("DROP FRACTION FROM BOLTZMANN SOLUTION")
for m in (2, 3, 5, 10, 12):
    print(f"N = {m}: {drop_boltzmann(m, kf, W, 1e-4):.4f}")
print("EXAMPLE INPUTS (copper-like metal, illustrative roughness)")
print(f"Fermi energy: {EF:.1f} eV; barrier above it: {BARRIER:.1f} eV")
print(f"rms roughness: {RMS:.2f} nm; correlation length: {XI:.2f} nm")
print(f"bulk mean free path: {MFP:.0f} nm; temperature: {T:.0f} K")
print(f"lattice constant: {LATTICE:.2f} nm; subband opened: {N}")
print("EXAMPLE RESULTS, WHITE-NOISE ROUGHNESS ONLY")
print(f"Fermi wavenumber: {kf:.3f} 1/nm")
print(f"roughness strength W: {W:.3e} nm^4")
print(f"opening thickness: {dN:.4f} nm; step period: {pi/kf:.4f} nm")
print(f"sum of squares below, above: {S_below}, {S_above}")
print(f"level width of n=1 above opening: {1e3*width_1:.3f} meV")
print(f"level width of n=10 above opening: {1e3*width_N:.1f} meV")
print(f"lifetime of n=1 above opening: {sc.hbar/sc.e/width_1*1e15:.0f} fs")
print(f"resistivity below opening: {0.1/below:.4f} microohm cm")
print(f"resistivity above opening: {0.1/above:.4f} microohm cm")
print(f"resistivity before next opening: {0.1/before_next:.4f} microohm cm")
print(f"conductivity drop: {100*(1-above/below):.2f} %")
print(f"resistivity rise: {100*(below/above-1):.2f} %")
print("NEGLECTED EFFECTS, N=10")
for length in (0.02, 0.05, 0.15, 0.30, 0.50, 1.00):
    print(f"correlation length {length:.2f} nm, kF*length {kf*length:.2f}: "
          f"drop {100*drop_boltzmann(N, kf, W, length):.3f} %")
print(f"bulk phonon level width: {1e3*bulk:.1f} meV")
print(f"drop with constant phonon rate, white noise: {100*drop_phonon:.2f} %")
print(f"resistivity with constant phonon rate, below: {rho_ph[0]:.3f} microohm cm")
print(f"resistivity with constant phonon rate, above: {rho_ph[1]:.3f} microohm cm")
print(f"drop with constant phonon rate and length {XI:.2f} nm: {100*drop_both:.2f} %")
print(f"thermal energy: {1e3*kT:.1f} meV")
print(f"peak-to-valley drop, thermal smearing only: {100*drop_thermal:.2f} %")
print(f"drop with finite barrier: {100*drop_barrier:.2f} %")
print(f"opening thickness with finite barrier: {d_barrier:.4f} nm")
print(f"spacing of subbands 9 and 10: {spacing:.3f} eV")
print(f"level width of n=10 over this spacing: {width_N/spacing:.3f}")
print(f"(111) atomic layer: {layer:.3f} nm")
print(f"layer thickness over free-electron step period: {layer*kf/pi:.2f}")
print("finished without a failed check")
```

It prints:

```
TESTS
wavy-wall splitting, largest relative error: 3.8e-05
box-sum level width, relative error: 6.7e-16
conductivity formula, largest relative error: 6.8e-07
drop formula N=2..12, largest error: 8.6e-08
current share of new subband at opening: 1.4e-10
drop at fixed electron density, N=10: 0.2597
DROP FRACTION FROM BOLTZMANN SOLUTION
N = 2: 0.8000
N = 3: 0.6429
N = 5: 0.4545
N = 10: 0.2597
N = 12: 0.2215
EXAMPLE INPUTS (copper-like metal, illustrative roughness)
Fermi energy: 7.0 eV; barrier above it: 4.6 eV
rms roughness: 0.03 nm; correlation length: 0.15 nm
bulk mean free path: 40 nm; temperature: 300 K
lattice constant: 0.36 nm; subband opened: 10
EXAMPLE RESULTS, WHITE-NOISE ROUGHNESS ONLY
Fermi wavenumber: 13.555 1/nm
roughness strength W: 6.362e-05 nm^4
opening thickness: 2.3177 nm; step period: 0.2318 nm
sum of squares below, above: 285, 385
level width of n=1 above opening: 1.173 meV
level width of n=10 above opening: 117.3 meV
lifetime of n=1 above opening: 561 fs
resistivity below opening: 0.2559 microohm cm
resistivity above opening: 0.3457 microohm cm
resistivity before next opening: 0.2121 microohm cm
conductivity drop: 25.97 %
resistivity rise: 35.09 %
NEGLECTED EFFECTS, N=10
correlation length 0.02 nm, kF*length 0.27: drop 26.167 %
correlation length 0.05 nm, kF*length 0.68: drop 27.099 %
correlation length 0.15 nm, kF*length 2.03: drop 29.687 %
correlation length 0.30 nm, kF*length 4.07: drop 19.280 %
correlation length 0.50 nm, kF*length 6.78: drop 21.317 %
correlation length 1.00 nm, kF*length 13.55: drop 1.531 %
bulk phonon level width: 25.8 meV
drop with constant phonon rate, white noise: 7.97 %
resistivity with constant phonon rate, below: 2.689 microohm cm
resistivity with constant phonon rate, above: 2.922 microohm cm
drop with constant phonon rate and length 0.15 nm: 7.33 %
thermal energy: 25.9 meV
peak-to-valley drop, thermal smearing only: 19.49 %
drop with finite barrier: 25.50 %
opening thickness with finite barrier: 2.1865 nm
spacing of subbands 9 and 10: 1.330 eV
level width of n=10 over this spacing: 0.088
(111) atomic layer: 0.208 nm
layer thickness over free-electron step period: 0.90
finished without a failed check
```
